# Why Divacancy Spins in SiC Can Outlive NV Spins in Diamond

**Question.** Natural silicon carbide contains more nuclear spins per volume than natural diamond: 4.7 % of its silicon is $^{29}$Si and 1.1 % of its carbon is $^{13}$C, while diamond has only the $^{13}$C. How can the electron spin of a divacancy in 4H-SiC nevertheless keep its coherence longer than that of a nitrogen-vacancy (NV) centre in diamond? Is it enough to say that unlike nuclei cannot exchange spin in a field and that like nuclei are farther apart?

**Answer.**

## What the nuclei do to the echo

Both defects have electron spin 1. Take the levels $m=0$ and $m=-1$ as the qubit, with the field $B$ along the defect axis $z$. In a Hahn echo the electron evolves for a time $\tau$, is flipped, and evolves for another $\tau$. The total time is $t=2\tau$, and $T_2$ is the value of $t$ at which the echo, averaged over many defects, has fallen to $1/e$.

A static nuclear field is refocused by the flip. Coherence is lost when the nuclear field changes during the echo, and here it changes because pairs of nuclei flip together. The question is therefore which pairs can flip, and how fast.

Two nuclei at distance $r$, with their joining line along the unit vector $\mathbf e$ at angle $\theta$ to $z$, have the dipole coupling (in angular frequency)

$$d\,[\mathbf I_1\!\cdot\!\mathbf I_2-3(\mathbf I_1\!\cdot\!\mathbf e)(\mathbf I_2\!\cdot\!\mathbf e)],\qquad d=\frac{\mu_0\hbar\gamma_1\gamma_2}{4\pi r^3}.$$

Consider the terms that flip both spins.

- Flip-flop, $\uparrow\downarrow\,\leftrightarrow\,\downarrow\uparrow$: the scalar product gives $\tfrac12$ and the second term gives $-\tfrac34\sin^2\theta$. Their sum is $-\tfrac14(1-3\cos^2\theta)$. The matrix element is called $X/2$, so $X=-\tfrac12 d(1-3\cos^2\theta)$.
- Double flip, $\uparrow\uparrow\,\leftrightarrow\,\downarrow\downarrow$: only the second term contributes, with magnitude $\tfrac34|d|\sin^2\theta=|Y|/2$, so $Y=\tfrac32 d\sin^2\theta$ up to a phase.

Terms that flip one spin cost a full nuclear Zeeman energy and are dropped. Each nucleus also has a term $z_iI_i^z$ with $z_i=-\gamma_iB+mA_i$. Here $A_i=\mu_0\hbar\gamma_e\gamma_i(1-3\cos^2\Theta_i)/(4\pi R_i^3)$ is the hyperfine shift of a point dipole at distance $R_i$ from the defect and polar angle $\Theta_i$. The gyromagnetic ratios carry their signs.

## The echo of one pair

Each of the two blocks is a two-level system. For electron level $k=0$ or $1$ (that is, $m=0$ or $-1$),

$$H_k=\tfrac12(\Delta_k\sigma_z+X\sigma_x)=\tfrac12\Omega_k\,\mathbf n_k\!\cdot\!\boldsymbol\sigma,\qquad \Omega_k^2=\Delta_k^2+X^2,$$

with $\Delta=z_1-z_2$ for the flip-flop. For the double flip, $\Delta=z_1+z_2$ and $Y$ replaces $X$. The evolution over $\tau$ is $U_k=\cos\alpha_k-i\sin\alpha_k\,\mathbf n_k\!\cdot\!\boldsymbol\sigma$ with $\alpha_k=\Omega_k\tau/2$.

The two electron branches give the nuclei the evolutions $W=U_1U_0$ and $V=U_0U_1$. For unpolarized nuclei the echo of the block is $\tfrac12\mathrm{Tr}(V^\dagger W)$. The difference of the two evolutions comes from the commutator alone:

$$W-V=-\sin\alpha_0\sin\alpha_1\,[\mathbf n_1\!\cdot\!\boldsymbol\sigma,\mathbf n_0\!\cdot\!\boldsymbol\sigma]=-2i\sin\alpha_0\sin\alpha_1\,(\mathbf n_1\times\mathbf n_0)\!\cdot\!\boldsymbol\sigma .$$

Since $V$ and $W$ are unitary with real traces of products, $\mathrm{Tr}[(W-V)^\dagger(W-V)]=4-2\,\mathrm{Tr}(V^\dagger W)$. The left side is $8\sin^2\alpha_0\sin^2\alpha_1|\mathbf n_0\times\mathbf n_1|^2$. Hence the block echo is $1-2h$ with

$$h=\left[\frac{X(\Delta_1-\Delta_0)}{\Omega_0\Omega_1}\right]^2\sin^2\frac{\Omega_0\tau}{2}\,\sin^2\frac{\Omega_1\tau}{2}.$$

Each block holds half of the four pair states, so the pair echo is $\tfrac12(1-2h_{\rm flip})+\tfrac12(1-2h_{\rm double})=1-h_{\rm flip}-h_{\rm double}$.

## Unlike nuclei: the field switches them off

For a $^{29}$Si–$^{13}$C pair the Zeeman terms do not cancel. The moments have opposite signs ($\gamma/2\pi=-8.47$ and $+10.71$ MHz/T), so the flip-flop is not the process nearest to resonance. Its mismatch is $|\gamma_C-\gamma_{Si}|B/2\pi=3836$ kHz at 200 mT. The double flip has a mismatch of only $|\gamma_C+\gamma_{Si}|B/2\pi=448$ kHz, and it sets the field that is needed.

The closest unlike pair, 0.188 nm apart, has $|d|/2\pi=904$ Hz, so $|Y|/2\pi$ is at most $1.5\times904=1356$ Hz. This equals the double-flip mismatch of 2.24 kHz per mT at about 0.6 mT. At 200 mT the ratio is $1356/448000=3.0\times10^{-3}$. As long as the hyperfine shifts stay well below the mismatch, $h$ is smaller than the square of this ratio, about $10^{-5}$. In the point-dipole form, hyperfine shifts large enough to cancel the mismatch occur only within roughly half a nanometre of the defect.

Summed over random baths, the echo loss from unlike pairs at $t=1$ ms is essentially complete without mismatch, 80 % at 0.1 mT, 13 % at 1 mT and 0.1 % at 10 mT. These low-field values omit the transverse hyperfine coupling and the single-flip dipole terms, and illustrate the detuning alone. Those at 1 and 10 mT also depend on the phases of the sines: changing the field by up to a quarter can move them several-fold, at 10 mT between almost nothing and about 3 %. The tiny printed value at 200 mT should not be read as a typical size. There $\Omega_0\tau/2\approx\pi\times448\ \text{kHz}\times0.5\ \text{ms}=224\pi$, so the sine happens to vanish; the flip-flop phase, $1918\pi$, does the same.

## Like nuclei: the field does not help

For two nuclei of one species the Zeeman terms cancel in the flip-flop, so $\Delta_0=0$ and $|\Delta_1|=\delta=|A_1-A_2|$:

$$h=\frac{\delta^2}{\delta^2+X^2}\,\sin^2\frac{X\tau}{2}\,\sin^2\frac{\sqrt{\delta^2+X^2}\,\tau}{2}.$$

The field has dropped out. A pair needs two things to do harm: a coupling $X$ to flip, and a difference $\delta$ for the electron to notice the flip. Two nuclei with equal hyperfine shifts are harmless however strongly they are coupled. The double flip of like nuclei is detuned by twice the Zeeman frequency and is dropped.

In the field, then, the SiC bath consists of two baths, $^{29}$Si and $^{13}$C, that do not exchange spin.

## Are like nuclei farther apart?

This is true in one sense and false in another. The closest possible like sites are 0.307 nm apart in SiC and 0.155 nm in diamond. But $^{29}$Si is denser (2.29 nm$^{-3}$) than $^{13}$C in diamond (1.93 nm$^{-3}$). For nuclei placed at random in a continuum, the mean distance to the nearest like neighbour is 0.420 nm for $^{29}$Si, against 0.445 nm in diamond; on the actual lattice sites it is about 0.44 and 0.45 nm. Only the $^{13}$C of SiC is truly sparse, at 0.682 nm. The typical spacing therefore cannot explain the longer coherence, and a formula for $T_2$ is needed to weigh spacing, density and moment.

## From one pair to $T_2$

Treat the pairs as independent, so that the echo is the product of the pair echoes. For seven $^{29}$Si spins packed more densely than in the real bath, the mean loss is 0.0399 from the full secular dynamics and 0.0394 from the product.

Each site holds a spin with probability $f$, so a given pair is present with probability $f^2$. If correlations between pairs that share a nucleus are neglected, the average echo is

$$\langle L\rangle\approx\prod_{\rm pairs}(1-f^2h)\approx e^{-F},\qquad F=f^2\sum_{\rm pairs}h .$$

Let $n$ be the density of the spins, equal to $f$ times the density of sites. The sum over pairs is half the sum over a first site and a separation $\mathbf r$, and the first site can be integrated over:

$$F=\frac{nf}{2}\sum_{\mathbf r}\int d^3R\;h .$$

For $r\ll R$ the hyperfine difference is a gradient, $\delta=a\,r\,g/R^4$. Here $a=\mu_0\hbar|\gamma_e\gamma_n|/4\pi$, and $g$ is the magnitude of the derivative of $(1-3\cos^2\Theta)/R^3$ along $\mathbf r$, taken at $R=1$. Substitute $u=\delta\tau$. Then $R^3=(a r g\tau)^{3/4}u^{-3/4}$, and since $R^2dR=\tfrac13d(R^3)$, the radial measure becomes $\tfrac14(arg\tau)^{3/4}u^{-7/4}du$. With $v=|X|\tau$ and $G=\int g^{3/4}\,d\Omega$ over the directions of $\mathbf R$,

$$F=\frac{nf}{8}\sum_{\mathbf r}(ar\tau)^{3/4}\,G\,\sin^2\!\frac v2\;S(v),$$

$$S(v)=\int_0^\infty\!\frac{u^{1/4}}{u^2+v^2}\,\sin^2\!\frac{\sqrt{u^2+v^2}}{2}\,du .$$

**Weak pairs.** If $v$ is small for all pairs, $\sin^2(v/2)\approx X^2\tau^2/4$ and $S(v)\approx S(0)$. Integrating by parts,

$$S(0)=\tfrac12\int_0^\infty\!\frac{1-\cos u}{u^{7/4}}\,du=\tfrac23\int_0^\infty\!\frac{\sin u}{u^{3/4}}\,du=\tfrac23\,\Gamma(\tfrac14)\sin\tfrac{\pi}{8}=0.925 .$$

The boundary term vanishes at both ends. Collecting the powers of $\tau$, which are $\tfrac34+2=\tfrac{11}4$, gives

$$F=\left(\frac{t}{T_2}\right)^{11/4},\qquad T_2=2\left[\frac{nf\,S(0)}{32}\sum_{\mathbf r}(ar)^{3/4}G\,X^2\right]^{-4/11}.$$

On a fixed lattice $nf\propto f^2$, $a\propto|\gamma_n|$ and $X\propto\gamma_n^2$. The bracket scales as $f^2|\gamma_n|^{19/4}$, so

$$T_2\propto f^{-8/11}\,|\gamma_n|^{-19/11}.$$

The moment enters with more than twice the power of the abundance, because it sets both the flip rate and the disturbance felt by the electron.

**Where this limit holds.** The closest $^{29}$Si pairs have $d/2\pi=164$ Hz and $|1-3\cos^2\theta|\approx1$. Near the $1/e$ point, $\tau=0.66$ ms, this gives $v=\pi\times164\times0.66\times10^{-3}=0.34$, which is small. The closest pairs in diamond have $d/2\pi=2057$ Hz. At $\tau=0.46$ ms, $v$ is about 3.0 times $|1-3\cos^2\theta|$. For these pairs $|1-3\cos^2\theta|$ is 2 when they lie along the axis and $\tfrac23$ otherwise, so $v$ is about 6 or 2. Then $\sin^2(v/2)$, which never exceeds 1, can no longer be replaced by $v^2/4$, and the full law with $S(v)$ is required. Between about 0.5 and 1.6 ms, the sampled exponent grows as $t^{2.71}$ for $^{29}$Si, close to $11/4$, and as $t^{2.19}$ for diamond, where the weak-pair form does not hold.

## The numbers

The example uses rough typical lattice constants, abundances and moments at 200 mT. Averaging the echo over 140 random baths, with every nucleus at an explicit lattice site, gives

- diamond: $T_2=0.93\pm0.02$ ms;
- 4H-SiC, with the defect axis along the crystal's $c$ axis: $T_2=1.33\pm0.01$ ms.

The errors are those of the sampling. The ratio is 1.43. For a divacancy whose axis is inclined to $c$, with the field along that axis, $T_2$ is about 5 % longer. The averaged law gives 0.89 and 1.32 ms, and its weak-pair form gives 1.31 ms for SiC. For diamond the law lies about 4 % below the sampled value. This gap is sampling noise: averaged over about 320 baths, the diamond value is $0.89\pm0.01$ ms, as in the law. The law's ratio of SiC to diamond, 1.49, is therefore the better estimate.

The law can now be used to turn diamond into SiC one change at a time, with unlike pairs already switched off.

1. Start with diamond: 0.89 ms.
2. Put the same density of the same $^{13}$C moments on the silicon sublattice of SiC. The closest pairs disappear, although more nuclei now sit at the new smallest distance, and on balance $T_2$ rises to 1.06 ms.
3. Raise the density to that of $^{29}$Si. The scaling gives $1.056\times(2.292/1.934)^{-8/11}=0.93$ ms, as does the full law.
4. Reduce the moment to that of $^{29}$Si: $0.932\times(10.71/8.47)^{19/11}=1.40$ ms, again as in the full law.
5. Add the $^{13}$C of SiC, which alone would give 2.84 ms. Exponents add, not times: $(1.396^{-11/4}+2.842^{-11/4})^{-4/11}=1.33$ ms, against 1.32 ms from the full law.

The net gain from the change of lattice (19 %) is mostly used up by the higher density. The largest step is the smaller moment of $^{29}$Si. If $^{29}$Si had a moment as large as that of $^{13}$C but were still unable to exchange spin with it, the same addition would give $(0.932^{-11/4}+2.842^{-11/4})^{-4/11}=0.92$ ms, hardly better than diamond. The size of each step depends on the order in which the changes are made.

The suppression of unlike pairs is a condition for all of this. Two hypothetical cases, each averaged over 60 baths, show its weight. If every nucleus in SiC were of one species with the $^{29}$Si moment, $T_2$ would be about 1 ms, and most of the advantage over diamond would be gone. If the species stayed different but their Zeeman mismatch were removed, it would be about 0.3 ms, well below diamond. Two things make this second case worse than the first. Double flips are open as well as flip-flops, and the hyperfine shifts of unlike neighbours do not cancel even at the same place. The change of $\Delta$ with the electron level then falls as $R^{-3}$ rather than $R^{-4}$, so more distant pairs also take part.

The answer to the question is therefore: the two reasons given are real but not sufficient. The field divides the SiC bath in two, the lattice forbids the closest like pairs, and the weak moment of $^{29}$Si more than makes up for its higher density.

## Beside real crystals

Reported echo times are roughly a millisecond for divacancies in natural SiC and somewhat less for NV centres in natural diamond, so the model has the right size and order. Several neglected effects are small here. Enlarging the bath and the pair cutoff moves $T_2$ by less than 1 %. Removing all nuclei within 0.6 nm of the defect, where the point-dipole form is doubtful, moves it by about 1 %. The longitudinal dipole fields of third nuclei, like or unlike, are not removed by the applied field and slightly detune each pair; taken as static random fields, they lengthen $T_2$ by about 2 % in both crystals. The transverse hyperfine coupling of the remaining nuclei lowers the echo by 0.2 to 0.3 % on average. As the field is lowered this loss at first grows as $B^{-2}$; at 20 mT it would be roughly 15 to 20 % on average and would appear as a modulation of the echo. The nuclei closer than 0.6 nm, about two per defect, add more than this: counted as point dipoles, they raise the mean loss to about 4 % at 200 mT and to roughly 35 to 45 % at 20 mT, with dips of about 70 %. Fields very close to 102 mT for the NV centre and 46 mT for the divacancy must be avoided: there the levels $m=0$ and $m=-1$ cross, the nuclei can mix them, and the model fails.

The model also assumes that nothing else disturbs the electron, which need not hold in a real sample. Stray electron spins at $10^{15}$ cm$^{-3}$ couple to the defect with about 52 Hz, not far below $1/(2\pi T_2)=120$ Hz in SiC; if they flip during the echo, they can compete with the nuclei. Lattice relaxation also matters, and cooling the crystal slows it. As an illustration, an additional decay $e^{-t/5\,\text{ms}}$ would lower the SiC value from 1.33 to about 1.2 ms. The longer life of the divacancy is thus a statement about clean, natural crystals in a sufficient field away from these crossings, with relaxation slow compared with the nuclear limit. The numerical output below lists the values used.

## Computed results

```
field 200 mT, temperature 300 K
gamma/2pi: 13C 10.71, 29Si -8.47 MHz/T
abundance: 13C 1.1 %, 29Si 4.7 %
lattice: diamond a 0.357 nm; 4H-SiC a 0.307, c 1.005 nm
density 13C in diamond 1.934 nm^-3
density 29Si, 13C in SiC 2.292, 0.536 nm^-3
closest like sites: diamond 0.155, SiC 0.307 nm
closest unlike sites in SiC 0.188 nm
mean nearest like nucleus (random bath): diamond 13C 0.445 nm
  same, SiC 29Si 0.420, 13C 0.682 nm
d/2pi closest pair: diamond CC 2057.4 Hz
d/2pi closest pair: SiC SiSi 164.3 Hz
|d|/2pi closest pair: SiC SiC 903.9 Hz
unlike flip-flop mismatch 3836 kHz
unlike double-flip mismatch 448 kHz
like pair echo at 1.3 ms: full 0.984098, formula 0.984098
unlike pair echo, 0.5 mT, 1.3 ms: full 0.999932, formula 0.999932
largest loss of a closest unlike pair at 200 mT 1.1e-13
seven-spin mean loss: exact 0.0399, pairs 0.0394
S(0): quadrature 0.9250, closed form 0.9250
random baths sampled 140, radius 5.0 nm, pair cutoff 1.2 nm
T2 diamond, sampled 0.927 +- 0.015 ms
T2 SiC, sampled 1.325 +- 0.006 ms
ratio SiC/diamond, sampled 1.43
T2 diamond, averaged law 0.887 ms
T2 SiC, averaged law 1.321 ms
T2 SiC, closed 11/4 law 1.311 ms
T2 SiC, 29Si alone 1.396, 13C alone 2.842 ms (law)
power of t in exponent, sampled: SiC 29Si 2.71, diamond 2.19
chain 0: diamond 0.887 ms
chain 1: same density and moment on Si sublattice 1.056 ms
chain 2: true 29Si density 0.932 ms
chain 3: true 29Si moment 1.396 ms
chain 4: 13C of SiC added 1.321 ms
hypothetical SiC cases, averaged over 60 baths:
  T2 if all nuclei were one species (29Si moment) 0.995 ms
  T2 if unlike pairs had no Zeeman mismatch 0.340 ms
echo loss by unlike pairs at 1 ms, 0.0 mT: 1.00e+00
echo loss by unlike pairs at 1 ms, 0.1 mT: 7.98e-01
echo loss by unlike pairs at 1 ms, 1.0 mT: 1.31e-01
echo loss by unlike pairs at 1 ms, 10.0 mT: 1.04e-03
echo loss by unlike pairs at 1 ms, 200.0 mT: 1.95e-13
T2 shift, radius 6.0 nm and cutoff 1.6 nm: diamond -0.5, SiC -0.7 %
T2 shift, no nuclei within 0.6 nm: diamond +0.9, SiC +0.4 %
mean echo-modulation loss beyond 0.6 nm: diamond 1.9e-03, SiC 2.9e-03
zero-field splitting: NV 2.87, divacancy 1.30 GHz
electron-mediated coupling of two 13C at 1 nm 0.14 Hz
thermal 13C polarization 1.7e-07
electron-electron coupling at 1e15 cm^-3 stray spins 52 Hz
```
